# Threshold recovery with log-uniform, equal capture and emission times

A thin-film transistor is held at positive gate bias for a time $t_s$. Electrons are trapped near the channel, and the threshold voltage rises. The bias is then removed, and after a further time $t_r$ part of the shift remains. The problem is to find this part when the trap time constants cover many decades.

The traps are independent and empty before stress. During stress an empty trap captures an electron at rate $1/\tau$ and does not lose it; during recovery a filled trap emits at rate $1/\tau$ and does not refill. "Equal capture and emission times" means this equality between two different bias conditions, not two equal rates acting at once. The temperature $T$ is the same in both phases. Each trap has an energy barrier $E$, with

$$\tau=\tau_0e^{E/kT},$$

and the number of traps per unit area and unit barrier energy is a constant $D$ between $E_{\min}$ and $E_{\max}$. The corresponding time constants are $\tau_{\min}$ and $\tau_{\max}$. The gate capacitance per area is $C$, and $q>0$ is the elementary charge.

## (a) From one trap to the threshold shift

**Find the occupancy of one trap after stress and recovery, and write the remaining threshold shift as an integral over $\tau$.**

During stress the mean occupancy $n$ obeys $dn/dt=(1-n)/\tau$ with $n(0)=0$. The empty fraction $1-n$ therefore decays exponentially, and $n(t_s)=1-e^{-t_s/\tau}$. During recovery $dn/dt=-n/\tau$, so this value is multiplied by $e^{-t_r/\tau}$:

$$n(t_s,t_r)=\left(1-e^{-t_s/\tau}\right)e^{-t_r/\tau}
=e^{-t_r/\tau}-e^{-(t_s+t_r)/\tau}.$$

If $N$ electrons per area sit close to the channel interface, the gate must supply an extra charge $qN$ per area to restore the same channel. The shift is $\Delta V=qN/C$, positive for trapped electrons.

From $\ln\tau=\ln\tau_0+E/kT$ we have $dE=kT\,d\ln\tau$. A uniform density in barrier energy is thus a uniform density in $\ln\tau$, with $D\,kT$ traps per area and unit $\ln\tau$. Summing over the traps gives

$$\Delta V(t_s,t_r)=A\int_{\tau_{\min}}^{\tau_{\max}}
\left[e^{-t_r/\tau}-e^{-(t_s+t_r)/\tau}\right]\frac{d\tau}{\tau},
\qquad A=\frac{qD\,kT}{C}.$$

The constant $A$ is the shift produced by filling all traps in one unit of $\ln\tau$.

## (b) The recovery law and its error

**Evaluate the integral for $t_r>0$. Find its form for a very broad distribution, and bound the error made with finite limits.**

Each term has the form

$$J(a)=\int_{\tau_{\min}}^{\tau_{\max}}e^{-a/\tau}\frac{d\tau}{\tau}.$$

Put $u=a/\tau$. Then $d\tau/\tau=-du/u$, and the minus sign exchanges the limits:

$$J(a)=\int_{a/\tau_{\max}}^{a/\tau_{\min}}\frac{e^{-u}}{u}\,du
=E_1\!\left(\frac a{\tau_{\max}}\right)-E_1\!\left(\frac a{\tau_{\min}}\right),
\qquad E_1(x)=\int_x^\infty\frac{e^{-u}}u\,du.$$

To expose the logarithm in $E_1$, split its range at $u=1$ and write $e^{-u}=1-(1-e^{-u})$ below that point:

$$E_1(x)=-\ln x-\int_x^1\frac{1-e^{-u}}u\,du+\int_1^\infty\frac{e^{-u}}u\,du.$$

Define $G(x)=\int_0^x(1-e^{-u})\,du/u$, which is finite and vanishes at $x=0$. The middle integral is $G(1)-G(x)$. The combination $G(1)-\int_1^\infty e^{-u}du/u$ is a standard representation of Euler's constant $\gamma=0.5772\ldots$, so

$$E_1(x)=-\ln x-\gamma+G(x).$$

Now form $\Delta V/A=J(t_r)-J(t_s+t_r)$. The constants $\gamma$ cancel, and $\tau_{\max}$ drops out of the difference of logarithms:

$$\frac{\Delta V}{A}=\ln\frac{t_s+t_r}{t_r}
-\left[G\!\left(\frac{t_s+t_r}{\tau_{\max}}\right)-G\!\left(\frac{t_r}{\tau_{\max}}\right)\right]
-\left[E_1\!\left(\frac{t_r}{\tau_{\min}}\right)-E_1\!\left(\frac{t_s+t_r}{\tau_{\min}}\right)\right].$$

Both brackets are non-negative, because $G$ increases and $E_1$ decreases with its argument. In the first, the integrand $(1-e^{-u})/u$ is at most 1 and the interval has length $t_s/\tau_{\max}$. The second is at most $E_1(t_r/\tau_{\min})$. Hence

$$0\le A\ln\!\left(1+\frac{t_s}{t_r}\right)-\Delta V
\le A\left[\frac{t_s}{\tau_{\max}}+E_1\!\left(\frac{t_r}{\tau_{\min}}\right)\right].$$

Since $E_1(x)<e^{-x}/x$, the lower edge of the distribution is forgotten once $t_r$ is several times $\tau_{\min}$. The result is

$$\boxed{\Delta V(t_s,t_r)\simeq A\ln\!\left(1+\frac{t_s}{t_r}\right),
\qquad \tau_{\min}\ll t_r,\quad t_s+t_r\ll\tau_{\max}.}$$

The bound on the absolute error contains $t_s/\tau_{\max}$ but not $t_r/\tau_{\max}$. The condition on $t_r$ comes from the relative error. When $t_s\ll t_r\ll\tau_{\max}$, the logarithm is about $t_s/t_r$ while the deficit is about $t_s/\tau_{\max}$, so their ratio is about $t_r/\tau_{\max}$.

## (c) Short and long recovery

**Which traps does the logarithm count? Find the slope on a logarithmic time axis and both limits.**

The number of units of $\ln\tau$ between $\tau=t_r$ and $\tau=t_s+t_r$ is $\ln[(t_s+t_r)/t_r]$. The shift therefore equals that of a completely filled window between these two times. The true edges are gradual. However, for $\tau_{\min}\ll a\ll\tau_{\max}$, part (b) gives $J(a)=\ln(\tau_{\max}/a)-\gamma$, which is the area under a sharp step at $\tau=ae^\gamma$. Both edges move by the same factor $e^\gamma$, so the width in $\ln\tau$ is unchanged.

Writing $\Delta V=A[\ln(t_s+t_r)-\ln t_r]$ and using $d/d\ln t_r=t_r\,d/dt_r$,

$$\frac{d\Delta V}{d\ln t_r}=A\left[\frac{t_r}{t_s+t_r}-1\right]=-A\,\frac{t_s}{t_s+t_r}.$$

For $t_r\ll t_s$ the slope is $-A$, so the shift falls by $A\ln10$ per decade. At $t_r=t_s$ the slope has halved. For $t_r\gg t_s$, expanding the logarithm gives

$$\Delta V\simeq A\,\frac{t_s}{t_r}.$$

In this second limit the filled window is only a way of counting. The traps that still matter have $\tau$ of order $t_r$ or longer, so the short stress filled each with the small probability $t_s/\tau$. Summing them gives the same tail:

$$A\int_0^\infty\frac{t_s}{\tau^2}e^{-t_r/\tau}d\tau=A\,\frac{t_s}{t_r}.$$

Within the stated limits, the shift depends on the two times through their ratio alone. Stress ten times longer needs recovery ten times longer to reach the same remaining shift.

## (d) The end of stress and the half-recovery time

**The logarithm diverges as $t_r\to0$. Find the shift at the end of stress, and the recovery time at which half of it remains.**

At $t_r=0$ the first term of the integrand is 1, and $J(0)=\ln(\tau_{\max}/\tau_{\min})$. The lower limit can no longer be dropped. For $\tau_{\min}\ll t_s\ll\tau_{\max}$, using $J(t_s)\simeq\ln(\tau_{\max}/t_s)-\gamma$,

$$\frac{\Delta V(t_s,0)}A=\ln\frac{\tau_{\max}}{\tau_{\min}}-J(t_s)
\simeq\ln\frac{t_s}{\tau_{\min}}+\gamma\equiv L.$$

The divergence is thus cut off by the fastest traps. Half the shift remains when $\ln(1+t_s/t_{1/2})=L/2$, that is,

$$t_{1/2}=\frac{t_s}{e^{L/2}-1}\simeq e^{-\gamma/2}\sqrt{t_s\tau_{\min}}.$$

The last form follows from $e^{L/2}=e^{\gamma/2}\sqrt{t_s/\tau_{\min}}\gg1$. This time is much longer than $\tau_{\min}$, so using the recovery law there is consistent. It is also much shorter than $t_s$: half the shift is lost early, while the rest leaves slowly.

## (e) A source of equal times

**Let each trap be a double well whose energy asymmetry $\varepsilon>0$ changes sign with the bias. The barrier from the upper well is $E$ in both phases, with the same prefactor. Include the back-transitions and find the shift relative to recovery equilibrium.**

During stress the filled state is lower by $\varepsilon$. Capture has rate $1/\tau$; emission must climb a barrier $E+\varepsilon$ and has rate $b/\tau$, with $b=e^{-\varepsilon/kT}$. During recovery the two rates are exchanged. The equilibrium occupancies under stress and recovery are

$$f_s=\frac1{1+b},\qquad f_r=\frac b{1+b}.$$

In both phases $n$ relaxes to its equilibrium at the total rate $1/\tau'$, where $\tau'=\tau/(1+b)$. Starting from $f_r$, the change at the end of stress is $(f_s-f_r)(1-e^{-t_s/\tau'})$. Recovery multiplies it by $e^{-t_r/\tau'}$:

$$n-f_r=\frac{1-b}{1+b}\left(1-e^{-t_s/\tau'}\right)e^{-t_r/\tau'}.$$

For the same $\varepsilon$ in all traps, $d\ln\tau'=d\ln\tau$. The integral is that of part (a), with slightly displaced limits that do not matter for a broad distribution. Multiplying numerator and denominator of the prefactor by $e^{\varepsilon/2kT}$ gives

$$\Delta V=A\tanh\!\left(\frac{\varepsilon}{2kT}\right)\ln\!\left(1+\frac{t_s}{t_r}\right).$$

In this symmetric case back-transitions reduce the size and leave the time dependence unchanged. The symmetry requires the trap level to lie exactly midway between the two bias conditions. An offset $\delta$, with asymmetries $\varepsilon+\delta$ and $\varepsilon-\delta$ and shared equally between the barriers, makes emission and capture times differ by a factor $e^{\delta/kT}$, which is about 6 for $\delta=0.05$ eV at 333 K; the time dependence is then that of part (f)(i). For $\varepsilon\gg kT$ the factor tends to 1.

## (f) When the assumptions change

**Find the remaining shift if, one change at a time: (i) emission times are $r$ times capture times; (ii) light during recovery adds an emission rate $k_L$ common to all traps; (iii) the density per $\ln\tau$ varies as $(\tau/t_s)^\alpha$, $0<\alpha<1$; (iv) recovery takes place at another temperature.**

(i) The recovery factor becomes $e^{-t_r/(r\tau)}$. This is the old factor with $t_r$ replaced by $t_r/r$, so

$$\Delta V=A\ln\!\left(1+r\frac{t_s}{t_r}\right),$$

with the same replacement in the conditions. Slow emission, $r\gg1$, raises the long-time tail by the factor $r$.

(ii) The emission rate is $1/\tau+k_L$, and the extra factor $e^{-k_Lt_r}$ leaves the integral:

$$\Delta V=Ae^{-k_Lt_r}\ln\!\left(1+\frac{t_s}{t_r}\right).$$

(iii) Write the occupancy as $\int_{t_r}^{t_s+t_r}e^{-a/\tau}da/\tau$ and integrate over $\tau$ first. With $u=a/\tau$,

$$\int_0^\infty\tau^{\alpha-2}e^{-a/\tau}d\tau
=a^{\alpha-1}\int_0^\infty u^{-\alpha}e^{-u}du=a^{\alpha-1}\Gamma(1-\alpha).$$

The integral over $a$ then gives

$$\Delta V=A\,\frac{\Gamma(1-\alpha)}{\alpha}
\left[\left(1+\frac{t_r}{t_s}\right)^\alpha-\left(\frac{t_r}{t_s}\right)^\alpha\right].$$

This formula takes the limits of $\tau$ as zero and infinity, so it needs a sufficiently high $\tau_{\max}$, and either $t_r\gg\tau_{\min}$ or a negligible contribution from the missing fast traps, which is at most $A(\tau_{\min}/t_s)^\alpha/\alpha$. Traps above $\tau_{\max}$ would have occupancy of about $t_s/\tau$ when $t_s+t_r\ll\tau_{\max}$. Leaving them out lowers the shift by about $A(t_s/\tau_{\max})^{1-\alpha}/(1-\alpha)$, which must be small beside the result. For $\alpha$ close to 1 this requires an extremely broad distribution.

As $\alpha\to0$, $x^\alpha\simeq1+\alpha\ln x$ restores the logarithm. A barrier density growing as $e^{E/E_c}$ gives $\alpha=kT/E_c$.

(iv) The time constants now differ, so integrate over $E$. Let $s=e^{-t_s/\tau_s(E)}$ at the stress temperature $T_s$, and $p=e^{-t_r/\tau_r(E)}$ at the recovery temperature $T_r$. The occupancy is

$$(1-s)p=(p-s)+s(1-p).$$

Multiplying $J(a)=\ln(\tau_{\max}/a)-\gamma$ by $kT$ gives $\int p\,dE=E_{\max}-E_r$ and $\int s\,dE=E_{\max}-E_s$, with the fronts

$$E_s=kT_s\left[\ln\frac{t_s}{\tau_0}+\gamma\right],\qquad
E_r=kT_r\left[\ln\frac{t_r}{\tau_0}+\gamma\right].$$

If $E_s$ lies several $kT$ above $E_r$, then $1-p$ is small wherever $s$ is appreciable. Dropping the non-negative term $s(1-p)$,

$$\Delta V\simeq\frac{qD}{C}(E_s-E_r).$$

The dependence on the ratio $t_s/t_r$ alone is lost.

## (g) An In-Ga-Zn-O transistor

**Take an amorphous In-Ga-Zn-O channel on 100 nm of SiO$_2$, stressed for 3600 s at 333 K with 20 V overdrive. Let $D=4.0\times10^{11}$ cm$^{-2}$ eV$^{-1}$, $\tau_0=10^{-13}$ s and $E=0.6$ to $1.3$ eV. Find the recovery and size the neglected effects.**

The capacitance is 34.53 nF/cm$^2$ and $kT=28.70$ meV, so

$$A=\frac{(1.602\times10^{-19}\,\text{C})(4.0\times10^{11}\,\text{cm}^{-2}\,\text{eV}^{-1})(0.02870\,\text{eV})}
{3.453\times10^{-8}\,\text{F/cm}^2}=53.3\ \text{mV}.$$

The time constants run from $1.20\times10^{-4}$ s to $4.73\times10^6$ s. At the end of stress $L=\ln(3600/1.204\times10^{-4})+0.577=17.79$, and the shift is $53.26\times17.79=947$ mV. The half-recovery time is 0.49 s. After equal stress and recovery times, $53.26\ln2=36.9$ mV remains, about 4% of the initial shift.

The logarithm gives 436 mV at 1 s, 192 mV at 100 s and 81 mV at 1000 s. As a test, random capture and emission times were drawn for 3 million traps. Counting the filled ones gave $192.4\pm0.3$ mV at 100 s and $36.9\pm0.1$ mV at 3600 s (one standard error). At $10^5$ s the logarithm gives 1.88 mV and direct integration over the finite distribution 1.84 mV. The 2% difference agrees with $t_r/\tau_{\max}=0.021$. At the other end, $t_r=\tau_{\min}$, the logarithm is 11.7 mV too high.

The following changes are made one at a time at $t_r=t_s$, where the reference is 36.9 mV:

- An asymmetry $\varepsilon=0.1$ eV multiplies the shift by 0.94, giving 34.7 mV.
- Emission times ten times the capture times give $53.26\ln11=128$ mV.
- Light with $k_L=10^{-4}$ s$^{-1}$ gives $36.9\,e^{-0.36}=25.7$ mV.
- A barrier density growing with $E_c=0.3$ eV, held at $D$ for $\tau=t_s$, has $\alpha=0.096$ and gives about 41 mV. At 1 s it gives 322 mV instead of 436 mV, because there are fewer fast traps.
- Cooling to 300 K at once after stress leaves 205 mV. The fronts differ by $k(33\,\text K)\times38.70=0.110$ eV, and $qD/C=1.856$ V/eV, so the front formula gives 204 mV.

For the values chosen, cooling is the largest of these effects: it multiplies the remaining shift by 5.6. The ranking depends on those values. A time ratio of 46, which is a barrier difference of only 0.11 eV, gives the same 205 mV. For the same window of time constants the cooling factor falls to 4.0 if $\tau_0=10^{-8}$ s and to 2.5 if $\tau_0=10^{-3}$ s. In this model, the equal-time law with the actual stress time therefore does not describe a hot stress followed by recovery at room temperature. If both the stress time and the amplitude are left free in a fit, the curve can look right while the fitted time is wrong: from 1 to $10^4$ s the law follows the 300 K recovery within 0.2 mV, with a fitted time of about $2.5\times10^5$ s instead of 3600 s. With $A$ held at its 333 K value the fit misses by up to 24 mV.

The feedback, electrostatic and injection corrections are smaller. The final shift is 4.7% of the overdrive; if the trapping rate is proportional to the remaining overdrive, the shift falls by at most about this fraction. Charge at depth $x$ in an oxide of thickness $d$ shifts the threshold by $1-x/d$ times the interface value, a 2% reduction for $x=2$ nm. Depth acts far more strongly on the rates: with the rough barrier and mass given below, tunnelling to 2 nm multiplies $\tau_0$ by $e^{2x\sqrt{2m\phi}/\hbar}\approx10^{10}$. The value $\tau_0=10^{-13}$ s therefore describes traps at the interface; deeper traps need a larger $\tau_0$ and lower barriers to cover the same times. The oxide field is 2 MV/cm, against a rough breakdown field of 10 MV/cm. For tunnelling through the triangular barrier at field $F$, with height $\phi=3$ eV and mass $m=0.42m_e$ (rough values), the exponent is

$$\frac2\hbar\int_0^{\phi/qF}\!\sqrt{2m(\phi-qFx)}\,dx
=\frac{4\sqrt{2m}\,\phi^{3/2}}{3\hbar qF}=115.$$

Fowler-Nordheim injection is then negligible; leakage through oxide defects is not included in this estimate.

Set beside real devices, the oxide thickness, field and temperature are ordinary for a bias-stress test, and a shift of order 1 V is plausible, though it depends strongly on processing. The trap density and barrier limits are round model choices. The half-recovery time of 0.49 s is much shorter than in many real devices, whose shifts can persist for hours or longer. It follows from equal times and from the fast traps admitted by the 0.6 eV limit. The equality of times is the assumption most open to doubt, especially after negative bias with illumination: the trapped charge is then usually positive, the shift has the opposite sign, and recovery in the dark is often slow. With a fixed ratio of ten, the magnitude left after equal stress and recovery times rises from 37 to 128 mV in this model; a real device may have a distribution of ratios instead. The numerical output lists the remaining values.

## Computed values

```
SiO2 thickness: 100 nm, eps_r 3.9
gate capacitance: 34.53 nF/cm2
overdrive: 20 V; stress time: 3600 s
temperature: 333 K; kT: 28.70 meV
tau0: 1e-13 s; barriers: 0.6 to 1.3 eV
barrier density D: 4.0e+11 1/(cm2 eV)
tau_min: 1.204e-04 s; tau_max: 4.729e+06 s
ln(tau_max/tau_min): 24.39
A: 53.26 mV per unit ln(tau)
A*ln(10): 122.6 mV per decade
computed drop from 1 s to 10 s: 122.5 mV
shift at end of stress, quadrature: 947.4 mV
shift at end of stress, formula: 947.5 mV
half-recovery time: 0.493 s
remaining shift: recovery time, quadrature, logarithm
         1 s   436.077 mV   436.117 mV
        10 s   313.582 mV   313.622 mV
       100 s   192.265 mV   192.306 mV
      1000 s    81.232 mV    81.273 mV
      3600 s    36.874 mV    36.915 mV
     10000 s    16.335 mV    16.376 mV
    100000 s     1.843 mV     1.884 mV
event counting, number of traps: 3000000
      10 s: 313.71 mV, std error 0.32 mV
     100 s: 192.44 mV, std error 0.27 mV
    3600 s: 36.91 mV, std error 0.12 mV
bound on deficit, A*ts/tau_max: 0.0405 mV
deficit at tr = tau_min: 11.72 mV
effects below are at tr = ts unless another time is given
back-transition factor, eps 0.1 eV: 0.9405
two-state rate equation: 34.72 mV
emission time 10 x capture time: 127.7 mV
light, extra rate 1e-04 1/s: 25.75 mV
density slope: scale 0.3 eV, alpha 0.0957
  sloping density, 1 s: 322.09 mV
  sloping density, 3600 s: 40.65 mV
recovery at 300 K: 205.0 mV
  front formula: 204.2 mV
stress front: 1.111 eV; 300 K front: 1.000 eV
end shift / overdrive: 4.74 %
trap depth 2 nm / oxide: 2.0 %
oxide field: 2.0 MV/cm; rough breakdown: 10 MV/cm
tunnel barrier (rough): 3.0 eV, mass 0.42 m_e
Fowler-Nordheim exponent: 115.0
electrons injected in stress: 1.2e-21 1/cm2
```
